Dear Marta,

The threshold for your filtered histogram has to come from the joint distribution of the filter outputs. Below you find an attempt that ignores this, and then its repair.

CONVENTIONS

The indoor SPAD histogram has M = 128 bins. It is a ring: the last bin is followed by the first, so indices in brackets are taken modulo M. Without an echo the counts n[j] are independent Poisson variables with known mean b = 25. As b → ∞, the central limit theorem turns g[j] = (n[j] − b)/√b into a standard normal variable. I use that Gaussian model throughout, and every number below belongs to it.

Q(z) is the upper tail of the standard normal distribution. An alarm means that at least one of the M tested values exceeds the threshold T = b + z√b. The total false-alarm probability, per histogram without an echo, is to be p = 0.05.

The echo starts sharply and then falls by a factor a from each bin to the next, with an assumed a = 0.9. In noise of equal variance the matched filter weights the bins with the shape of the echo:

y[j] = b + C Σ aᵏ (n[j+k] − b), k = 0 … M−1, with C² = (1 − a²)/(1 − a²ᴹ).

This C gives y[j] the variance b. Each output thus has the mean and the variance of a raw bin.

WRONG ATTEMPT (its threshold is wrong for the filtered histogram)

There are M outputs, each with mean b and variance b. The probability of no alarm is therefore

(W) P(all y[j] ≤ T) = [1 − Q(z)]ᴹ.

Setting this equal to 1 − p gives

Q(z) = 1 − (1 − p)^(1/M) = 4.01 × 10⁻⁴,

hence z = 3.35 and T = 41.76 counts. Wrong answer: "Set the filtered histogram's threshold to 41.76 counts."

THE SYMPTOM

The answer does not contain a. Let a approach 1. The filter then weights all bins equally, and all M outputs become the same random variable. They exceed T together or not at all, so the false-alarm probability tends to Q(z) = 4.01 × 10⁻⁴. The attempt still claims 0.05.

THE FAULTY LINE

It is (W). A product of probabilities requires independent outputs, but neighbouring outputs share bins. Summing the products of their weights around the ring gives the correlation at lag k:

ρ(k) = (aᵏ + aᴹ⁻ᵏ)/(1 + aᴹ).

For neighbours this is 0.900, where independence would require 0. All these correlations are positive. By Slepian's inequality for Gaussian variables, the probability of no alarm is then at least the product in (W), so the attempt cannot set the threshold too low.

MENDED DERIVATION

Write u[j] = (y[j] − b)/√b = C Σ aᵏ g[j+k]. Subtracting a u[j+1] from u[j] cancels every term of the sum except the contributions of g[j]:

u[j] − a u[j+1] = s g[j], with s = C(1 − aᴹ).

The g[j] are independent, so their joint density is a product. The linear map from the u[j] to the g[j] has determinant (1 − aᴹ)/sᴹ. The joint density of the outputs is therefore

f = (1 − aᴹ) Π exp(−(u[j] − a u[j+1])²/(2s²)) / (s√(2π)), j = 0 … M−1.

Around the ring each square u[j]² appears once with factor 1 and once with factor a². Sharing these terms equally between neighbours leaves the product unchanged and makes each factor symmetric:

S(x, y) = exp(−[(1 + a²)(x² + y²) − 4axy]/(4s²)) / (s√(2π)).

The probability of no alarm is the integral of f with every u[j] ≤ z. Integrating a closed chain of M factors S gives the trace of the M-th power of an integral operator. Let λₙ(z) be the eigenvalues of

∫ S(x, y) h(y) dy = λ h(x), with x ≤ z and y from −∞ to z.

Then the false-alarm probability is

(R) P(z) = 1 − (1 − aᴹ) Σ λₙ(z)ᴹ.

The right threshold is T = b + z√b with z from P(z) = p.

Two limits check (R). For z → ∞ the eigenvalues are 1, a, a², …; the sum is 1/(1 − aᴹ), and P vanishes. For a = 0 the filter passes the raw bins unchanged. Then s = 1 and S is a product of a function of x and the same function of y, so there is a single nonzero eigenvalue, 1 − Q(z). Equation (R) becomes P = 1 − [1 − Q(z)]ᴹ, which gives the rule for independent bins:

T = b + z√b, with Q(z) = 1 − (1 − p)^(1/M).

So 41.76 counts is the threshold for your raw histogram.

The same rule gives the scaling for raw bins. For p ≤ 1/2 the right-hand side for Q lies between p/M and 2p/M, so −ln Q(z) differs from ln(M/p) by at most ln 2. For z > 0 the Gaussian tail obeys

zφ(z)/(1 + z²) < Q(z) < φ(z)/z, with φ(z) = exp(−z²/2)/√(2π).

Hence −ln Q(z) = z²/2 to leading order at large z. For small p/M the excess T − b therefore grows to leading order as √(2b ln(M/p)). With our values this expression gives 19.81 counts, which is larger than the excess z√b = 16.76 counts from the full rule. Take the threshold from Q itself.

SIZE OF THE ERROR

I solved the eigenvalue equation by numerical quadrature for your 128 bins, b = 25 and the assumed a = 0.9.

False-alarm probability at the wrong threshold: 0.0252, instead of the requested 0.05.
Right z: 3.13, instead of 3.35.
Right threshold for the filtered histogram: 40.66 counts, instead of 41.76.
Error of the threshold: 1.11 counts too high, or 7.06 % of the right excess over b.

The error can also be stated in echo counts. Let an echo add A counts on average, distributed over the bins in proportion to aᵏ. It raises the mean of the output at its starting bin by

A C Σ a²ᵏ / Σ aᵏ = A(1 − a)/s.

To bring that mean up to the threshold, the echo needs A = (T − b)s/(1 − a). This is 68.2 counts at the right threshold and 73.1 counts at the wrong one. The false independence thus demands 4.82 additional echo counts.

For the raw histogram, use the rule for independent bins. For the filtered one, solve P(z) = p with (R).

Yours,
Henrik